# Density bias from neglecting plasmon dispersion in n-GaAs Raman spectra

**Question**

I determine the electron density of n-type GaAs from the upper coupled phonon-plasmon line in backscattered Raman light. I set the dielectric function to zero with the electron term $-\omega_p^2/\omega^2$, insert the observed frequency and solve for the density. That electron term belongs to zero wavevector, whereas green light in backscattering transfers a wavevector that is not small compared with the Fermi wavevector.

I know that the plasmon of a Fermi gas disperses as $\omega^2\approx\omega_p^2+\tfrac35q^2v_F^2$. I do not see how to carry this through the phonon coupling to an error in density, or whether the coupling could reverse its sign. In my samples $qv_F$ is more than half the mode frequency, so I also distrust the first term of an expansion. How do I calculate the bias, and can its sign be proved? My typical case is $10^{18}\ \mathrm{cm^{-3}}$, 77 K and a 532 nm laser.

**Answer**

The phonon coupling drops out if you compare two densities at the same observed frequency, instead of two frequencies at the same density. The sign can then be proved without an expansion.

**What the zero-wavevector formula does**

Let $\omega$ be the angular frequency of the upper mode, $\omega_L$ and $\omega_T$ the longitudinal and transverse optical phonon frequencies, $\varepsilon_\infty$ the relative high-frequency permittivity and $m$ the band mass. Damping is left out for now. Divided by $\varepsilon_\infty$, the lattice part of the dielectric function is

$$L(\omega)=1+\frac{\omega_L^2-\omega_T^2}{\omega_T^2-\omega^2}=\frac{\omega^2-\omega_L^2}{\omega^2-\omega_T^2}.$$

In a uniform field $E e^{-i\omega t}$, a free electron obeys $-m\omega^2x=-eE$, so $x=eE/(m\omega^2)$. The polarization is $-nex=-ne^2E/(m\omega^2)$. Divided by $\varepsilon_0\varepsilon_\infty E$, it contributes $-\omega_p^2/\omega^2$, with

$$\omega_p^2=\frac{ne^2}{\varepsilon_0\varepsilon_\infty m}.$$

A longitudinal mode needs a vanishing total, $L(\omega)=\omega_p^2/\omega^2$. Solving for the density gives your apparent value,

$$n_0=\frac{\varepsilon_0\varepsilon_\infty m}{e^2}\,\omega^2L(\omega).\tag{1}$$

**The electron term at finite wavevector**

Take a cold, isotropic, parabolic electron gas in the random-phase approximation: each electron responds independently to the total, self-consistent potential. A potential energy $U e^{i(\mathbf q\cdot\mathbf r-\omega t)}$ produces a density change $\Pi U$, where first-order perturbation theory gives

$$\Pi=\frac2V\sum_{\mathbf k}\frac{f_{\mathbf k}-f_{\mathbf k+\mathbf q}}{\hbar\omega+E_{\mathbf k}-E_{\mathbf k+\mathbf q}}.$$

Here $V$ is the volume, $f$ the occupation and the 2 counts spin. In the static limit $\Pi$ is negative, as it should be: electrons leave regions of raised potential energy.

In the term with $f_{\mathbf k+\mathbf q}$, rename $\mathbf k+\mathbf q$ as $\mathbf k$:

$$\Pi=\frac2V\sum_{\mathbf k}f_{\mathbf k}\left[\frac1{\hbar\omega-(E_{\mathbf k+\mathbf q}-E_{\mathbf k})}-\frac1{\hbar\omega+(E_{\mathbf k-\mathbf q}-E_{\mathbf k})}\right].$$

With $\mathbf v=\hbar\mathbf k/m$ and $\omega_q=\hbar q^2/2m$, the parabolic band gives $E_{\mathbf k\pm\mathbf q}-E_{\mathbf k}=\hbar(\pm\mathbf q\cdot\mathbf v+\omega_q)$. Writing $y=\omega-\mathbf q\cdot\mathbf v$, the bracket becomes

$$\frac1\hbar\left[\frac1{y-\omega_q}-\frac1{y+\omega_q}\right]=\frac{2\omega_q}{\hbar}\,\frac1{y^2-\omega_q^2}=\frac{q^2}{m}\,\frac1{y^2-\omega_q^2}.$$

Since $(2/V)\sum f_{\mathbf k}=n$, we have $\Pi=(nq^2/m)\langle1/(y^2-\omega_q^2)\rangle$, where the brackets average over the filled Fermi sphere.

Poisson's equation turns the density change into a potential energy. With an external source $U_{\rm ext}$, it reads $\varepsilon_\infty L\,U=U_{\rm ext}+(e^2/\varepsilon_0q^2)\Pi U$. A free oscillation has $U_{\rm ext}=0$ and $U\neq0$, so $L=e^2\Pi/(\varepsilon_0\varepsilon_\infty q^2)$. The factors $q^2$ cancel:

$$L(\omega)=\frac{\omega_p^2}{\omega^2}F,\qquad F=\left\langle\frac{\omega^2}{(\omega-\mathbf q\cdot\mathbf v)^2-\omega_q^2}\right\rangle.\tag{2}$$

For $q\to0$, $F\to1$ and the earlier condition returns.

**The bias and its sign**

The observed frequency satisfies (2) with the true density $n$. Insert $\omega^2L=\omega_p^2F$ into (1):

$$\boxed{\frac{n_0}{n}=F(q,\omega,n)}\tag{3}$$

The lattice function has cancelled. The phonons still influence the bias, because they help to set the $\omega$ at which $F$ is evaluated.

Now suppose that the mode lies above the continuum of single electron-hole pairs,

$$\omega>qv_F+\omega_q.\tag{4}$$

Then $y>\omega_q$ for every occupied state, all denominators are positive, and removing $\omega_q^2$ makes each term smaller:

$$F>\left\langle\frac{\omega^2}{(\omega-x)^2}\right\rangle,\qquad x=\mathbf q\cdot\mathbf v.$$

The Fermi sphere contains $x$ and $-x$ with equal weight. The average over such a pair is

$$\frac{\omega^2}2\left[\frac1{(\omega-x)^2}+\frac1{(\omega+x)^2}\right]=\frac{\omega^2(\omega^2+x^2)}{(\omega^2-x^2)^2}.$$

Its numerator minus its denominator is

$$\omega^4+\omega^2x^2-(\omega^4-2\omega^2x^2+x^4)=x^2(3\omega^2-x^2)\ge0,$$

because $|x|<\omega$. Each pair therefore contributes at least 1. Hence $F>1$ and $n_0>n$: neglecting the dispersion overestimates the density.

Physically, electrons moving with the wave see a lowered frequency and respond more strongly; those moving against it respond more weakly. The response varies as the inverse square of the frequency seen, so the gain outweighs the loss. The stronger restoring field raises the mode, and a formula without motion attributes the rise to extra electrons.

Condition (4) matters. Inside the continuum some denominators vanish and $F$ becomes complex; in the example below, its real part (the principal value of the average) at 0.3 of the continuum edge is $-0.31$. No upper mode sits there, but the value shows that $F>1$ is not a general property of the response.

**Is the correction unique?**

Two monotonic functions settle this. First, hold $n$ fixed. Above the continuum and $\omega_L$, $L$ rises with frequency, since

$$\frac{dL}{d(\omega^2)}=\frac{\omega_L^2-\omega_T^2}{(\omega^2-\omega_T^2)^2}>0,$$

while $\omega_p^2F/\omega^2=\omega_p^2\langle1/(y^2-\omega_q^2)\rangle$ falls because $y$ grows. There is at most one crossing, so the upper mode is unambiguous where it exists. It need not exist: $F$ stays finite at the continuum edge, so beyond a critical $q$ the mode has entered the continuum. With the material constants used below, this happens at about 1.4 to 1.5 times the 532 nm wavevector for $2$ to $5\times10^{17}\ \mathrm{cm^{-3}}$ and at about 1.6 times for $10^{18}\ \mathrm{cm^{-3}}$, so check (4) when using a shorter laser wavelength. These thresholds are for a cold gas. At 77 K the thermal tail damps the mode earlier: for $2$ to $5\times10^{17}\ \mathrm{cm^{-3}}$ it gives a width of about $1\ \mathrm{cm^{-1}}$ at the 532 nm wavevector, roughly 10 to $15\ \mathrm{cm^{-1}}$ at 1.2 times it, and several tens of $\mathrm{cm^{-1}}$ at 1.4 times it.

Second, hold the observed $\omega$ fixed and vary a trial density. Up to a constant, $nF(n)$ is the integral of the positive quantity $\omega^2/(y^2-\omega_q^2)$ over the Fermi sphere. Enlarging the sphere adds a positive contribution, so $nF(n)$ rises. The equation

$$nF(q,\omega,n)=n_0\tag{5}$$

thus has at most one solution in the range allowed by (4). If $n_0$ itself lies in that range, then $n_0F(n_0)>n_0$, and the solution lies below $n_0$. Equation (5) is the corrected reading of your line.

**Evaluating $F$**

Let $u=x/(qv_F)$, $s=qv_F/\omega$ and $r=\omega_q/\omega$. A slice of the unit sphere at height $u$ has area $\pi(1-u^2)$ and the sphere has volume $4\pi/3$, so $u$ has weight $\tfrac34(1-u^2)$:

$$F=\frac34\int_{-1}^{1}\frac{1-u^2}{(1-su)^2-r^2}\,du.$$

For small $s$ and $r$, use

$$\frac1{(1-su)^2-r^2}=\frac1{(1-su)^2}+\frac{r^2}{(1-su)^4}+\cdots$$

The even terms needed are $1+3s^2u^2+5s^4u^4$ from the first fraction and $r^2(1+10s^2u^2)$ from the second. The moments are $\langle u^2\rangle=\tfrac32(\tfrac13-\tfrac15)=\tfrac15$ and $\langle u^4\rangle=\tfrac32(\tfrac15-\tfrac17)=\tfrac3{35}$. Therefore

$$F=1+\tfrac35s^2+\tfrac37s^4+r^2(1+2s^2)+\cdots\tag{6}$$

Since $s\propto q$ and $r\propto q^2$, (6) is complete through order $q^4$. At order $q^6$ the term $2r^2s^2$ is joined by $7s^6\langle u^6\rangle=\tfrac13s^6$, which is not written out. The first correction is the familiar $\tfrac35q^2v_F^2$. Without phonons, $L=1$ and (2) gives $\omega^2=\omega_p^2F\approx\omega_p^2+\tfrac35q^2v_F^2$ at small $q$.

Your $s$ is not small, so do the integral in full. Partial fractions give

$$\frac1{(1-su)^2-r^2}=\frac1{2r}\left[\frac1{1-r-su}-\frac1{1+r-su}\right].$$

Set $a_\mp=(1\mp r)/s$, so that each denominator is $s(a_\mp-u)$. Since $1-u^2=(1-a^2)+(a-u)(a+u)$,

$$H(a)\equiv\int_{-1}^{1}\frac{1-u^2}{a-u}\,du=2a+(1-a^2)\ln\frac{a+1}{a-1},$$

and

$$F=\frac3{8rs}\,[H(a_-)-H(a_+)].\tag{7}$$

Condition (4) is the same as $a_->1$, which keeps the logarithms real.

**Your case in numbers**

I use rough typical values: $\omega_L=294$ and $\omega_T=270\ \mathrm{cm^{-1}}$, $m=0.067\,m_e$, $\varepsilon_\infty=10.9$, and refractive index 4.10 at 532 nm. Frequencies are quoted as wavenumbers. In backscattering the incident and scattered wavevectors add, so, neglecting the small change of photon energy,

$$q=\frac{4\pi(4.10)}{532\ \mathrm{nm}}=0.0968\ \mathrm{nm^{-1}}.$$

For a true density of $10^{18}\ \mathrm{cm^{-3}}$, $k_F=(3\pi^2n)^{1/3}=0.309\ \mathrm{nm^{-1}}$ and $v_F=\hbar k_F/m=5.35\times10^5$ m/s. This gives $\omega_p=350.46$, $qv_F=274.83$ and $\omega_q=43.02\ \mathrm{cm^{-1}}$. The continuum ends at $317.85\ \mathrm{cm^{-1}}$.

Solving (2) puts the upper mode at $435.60\ \mathrm{cm^{-1}}$, safely above that edge. The zero-wavevector condition would put it at $386.37\ \mathrm{cm^{-1}}$. Now read the line at 435.60 with (1):

$$L=\frac{435.60^2-294^2}{435.60^2-270^2}=0.8842,$$

$$\frac{n_0}{n}=\frac{435.60^2\times0.8842}{350.46^2}=1.366.$$

The apparent density is $1.37\times10^{18}\ \mathrm{cm^{-3}}$, or $1.37\times10^{24}\ \mathrm{m^{-3}}$: **37% above the true density**. The last digit depends on the rough inputs: a refractive index of 4.0 or 4.2 gives a ratio of 1.345 or 1.388, $\varepsilon_\infty=10.6$ gives 1.356, and $m=0.063\,m_e$ gives 1.397.

Formula (7) must give the same ratio. With $s=0.6309$ and $r=0.0988$, $a_-=1.428$ and $a_+=1.742$, so $H(a_-)=1.0519$ and $H(a_+)=0.8249$. The prefactor is 6.018, and $6.018\times0.2270=1.366$.

A frequency rise of 13% becomes a density error of 37% for two reasons. The factor $\omega^2$ in (1) grows by $(435.60/386.37)^2=1.271$. The lattice factor also grows, from $350.46^2/386.37^2=0.823$ to 0.884, a ratio of 1.075. Their product is 1.366.

Your distrust of the first term was justified. The corrections in (6) are 0.2388, 0.0679 and 0.0175, which sum to 0.324; the remaining 0.042 comes from higher terms, half of it from $\tfrac13s^6=0.021$. The leading term alone finds about two thirds of the bias.

A convenient compromise is the hydrodynamic form $F\approx1/(1-\tfrac35s^2)$, which turns (5) into

$$n=n_0\left[1-\frac35\left(\frac{qv_F(n)}{\omega}\right)^2\right].$$

Solved self-consistently, it returns $1.033\times10^{18}\ \mathrm{cm^{-3}}$, still 3.3% high. It corrects too little here: at the true density its $F$ is 0.052 too small. Of this, 0.028 arises because it has no dependence on $r$, 0.011 because its $s^4$ coefficient is $9/25$ instead of $3/7$, and the rest from higher powers of $s$. The full equation (5) recovers $1.000\times10^{18}\ \mathrm{cm^{-3}}$.

**How the bias changes with density**

With $q$ and all material constants held fixed, the cold model gives:

| True density ($\mathrm{cm^{-3}}$) | Upper mode ($\mathrm{cm^{-1}}$) | $n_0/n$ |
|---|---:|---:|
| $5\times10^{17}$ | 345.8 | 1.383 |
| $1\times10^{18}$ | 435.6 | 1.366 |
| $2\times10^{18}$ | 580.7 | 1.302 |
| $4\times10^{18}$ | 790.6 | 1.241 |

At high density the mode approaches the plasmon, $\omega^2\propto n$, while $v_F^2\propto n^{2/3}$. Hence $s^2\propto n^{-1/3}$ asymptotically, and the relative bias falls slowly. The table has not yet reached this law: there $s^2$ is 0.398, 0.398, 0.356 and 0.304, so the drop of the ratio between the first two rows comes from the smaller $r$. With the mass held fixed, the absolute error grows over the table. At 77 K the parabolic gas gives 1.49, 1.40, 1.31 and 1.24, so the cold value is least reliable in the first row. With the nonparabolic band used below, read with the band-edge mass, the four ratios are instead 1.30, 1.25, 1.16 and 1.05, so at the higher densities the mass error cancels much of the bias. These values depend on the nonparabolicity parameter: raising $\alpha$ from 0.58 to $0.79\ \mathrm{eV^{-1}}$ turns them into 1.27, 1.22, 1.11 and 1.00.

At low density the mode tends to $\omega_L$ instead of zero. Then $s\to0$ and $F\to1/(1-\omega_q^2/\omega_L^2)=1.02$. The relative bias must therefore pass through a maximum. This limit assumes that the gas stays cold compared with its shrinking Fermi energy, which a dilute gas at 77 K does not.

**What a real sample changes**

The density, temperature and laser line describe a realistic degenerate n-GaAs measurement, but the sample is neither perfectly cold nor perfectly parabolic. The estimates below change one assumption at a time from the cold result 1.366, so they should not simply be added.

*Temperature.* In the leading term, isotropy gives $F-1\approx3\langle x^2\rangle/\omega^2=q^2\langle v^2\rangle/\omega^2$, so thermal motion increases the bias. At fixed density and material constants, the ratio is 1.40 at 77 K and 1.70 at 300 K. Evaluated at the mode frequency of each temperature (435.6 and $440.1\ \mathrm{cm^{-1}}$), the leading term gives the sign but only 0.009 of the 0.034 rise at 77 K; the higher terms supply the rest. A room-temperature measurement thus breaks the cold-gas assumption badly. The thermal tail also enters the pair continuum, so the proof above no longer applies strictly. These two ratios follow the zero of the real part of the dielectric function and do not describe the broadened line.

*Nonparabolicity.* I used $E(1+\alpha E)=\hbar^2k^2/2m$ with $\alpha=0.58\ \mathrm{eV^{-1}}$ and ignored the change of the band wavefunctions with $k$; in a two-band model their overlap factor lowers the ratio by only about 0.0025. The optical mass is then 6% above the band-edge mass. Reading the line with the band-edge mass gives $n_0/n=0.943$ at nearly zero $q$, an underestimate, and 1.254 at the actual $q$. Their quotient, 1.330, is the part due to dispersion. A wrong mass can therefore hide some of the bias, so both corrections belong in the analysis.

*Exchange and collisions.* A static local exchange correction, with local-field factor $q^2/4k_F^2$ and no correlation, lowers the ratio to 1.344. The high-frequency exchange factor is 3/5 as large and gives 1.353, so the shift is only known to be about 0.01 to 0.02. For a rough mobility of $2500\ \mathrm{cm^2/Vs}$, the damping is $56\ \mathrm{cm^{-1}}$. In the number-conserving (Mermin) relaxation model, which two other ways of inserting the same damping shift by $-0.004$ (no number conservation: the electron term taken at $\omega+i\gamma$ and multiplied by $1+i\gamma/\omega$) and $+0.013$ ($\omega\to\omega+i\gamma/2$, with $\gamma$ the damping) in the ratio, the peak of the loss function $\mathrm{Im}(-1/\varepsilon)$, with $\varepsilon$ the whole dielectric function of lattice and electrons, lies at $433.4\ \mathrm{cm^{-1}}$ and the ratio becomes 1.349. Phonon damping and the frequency-dependent weights of the Raman coupling mechanisms are not included in that peak. The weight $[(\omega^2-(1+C)\omega_T^2)/(\omega^2-\omega_T^2)]^2$, with a rough Faust-Henry coefficient $C=-0.55$, lowers the ratio to 1.338, and the charge-density weight $L^2$ raises it to 1.355.

*Optics.* With a rough extinction coefficient $\kappa=0.30$, the incoming and outgoing fields together decay as $e^{-\beta z}$, with $\beta=4\pi\kappa/\lambda=0.0071\ \mathrm{nm^{-1}}$. This spreads $q$ into a Lorentzian of half-width $\beta$. At $q-\beta$ and $q+\beta$ the ratios are 1.306 and 1.434; they indicate the spread within the line, not bounds on the error. Allowing for the smaller wavevector of the Stokes photon, at fixed refractive index, gives 1.356.

*Surface depletion.* A rough 0.7 V barrier depletes 32 nm, while the Raman weight decays over $1/(2\beta)=71$ nm. With a sharp depletion edge, a fraction $e^{-31.6/70.6}=0.64$ of the weight comes from the electron gas. The depleted layer has no upper coupled mode of its own. A graded edge would distort the line in a way this uniform model does not describe.

Leaving room temperature aside, and for the mobility assumed above, nonparabolicity moves the ratio most, from 1.37 to 1.25 in the cold gas; at $1000\ \mathrm{cm^2/Vs}$ the damping alone would lower it by a similar 0.10. With 77 K included as well it is 1.27. With static exchange, Mermin damping at $2500\ \mathrm{cm^2/Vs}$, the Stokes wavevector and the Faust-Henry weight added it is 1.21, so at $10^{18}\ \mathrm{cm^{-3}}$ the density is still overestimated. At $4\times10^{18}\ \mathrm{cm^{-3}}$ the same combination gives 1.03, or 0.98 with $\alpha=0.79\ \mathrm{eV^{-1}}$, so there the sign of the net error is not fixed. For your data, solve (5) with the actual scattering wavevector, and include the finite temperature and the nonparabolic band in the electron response where the cold parabolic form is not enough. Applied with the band-edge mass to the line of a nonparabolic gas at 77 K, (5) returns a density too low by about 7% at $10^{18}$, 12% at $2\times10^{18}$ and 16% at $4\times10^{18}\ \mathrm{cm^{-3}}$. With static exchange and Mermin damping added, these errors become 10, 13 and 17% for a mobility of $2500\ \mathrm{cm^2/Vs}$ at all three densities, and 13, 14 and 18% for $1500\ \mathrm{cm^2/Vs}$; with $\alpha=0.79\ \mathrm{eV^{-1}}$ instead, they become 10, 15 and 21%.

## Numbers as computed

```
true electron density: 1.000e+18 cm^-3
LO and TO frequencies: 294.0, 270.0 cm^-1
effective mass: 0.067 m_e; eps_inf: 10.9
laser wavelength: 532 nm
refractive index: 4.10; extinction: 0.30
scattering wavevector q: 0.09685 nm^-1
Fermi wavevector: 0.3094 nm^-1
Fermi velocity: 5.3455e+05 m/s
Fermi energy: 54.42 meV
screened plasma frequency: 350.46 cm^-1
q vF: 274.83 cm^-1; wq: 43.02 cm^-1
continuum edge: 317.85 cm^-1
upper mode at q=0: 386.37 cm^-1
upper mode at finite q: 435.60 cm^-1
upper mode energy: 54.007 meV
upward mode shift: 49.23 cm^-1
lattice term L at upper mode: 0.88415
apparent density n0: 1.3659e+18 cm^-3 = 1.3659e+24 m^-3
bias n0/n: 1.3659; overestimate: 36.59 %
closed-form factor F: 1.3659
s = q vF/w: 0.6309; r = wq/w: 0.0988
series term 3s^2/5: 0.2388
series term 3s^4/7: 0.0679
series term r^2(1+2s^2): 0.0175
small-q dispersion coefficient: 0.6002
F inside continuum at 0.3 edge: -0.3119
density recovered with full F: 1.0000e+18 cm^-3
density recovered hydrodynamically: 1.0326e+18 cm^-3
n=5.0e+17 cm^-3: mode 345.81 cm^-1, n0/n 1.3827
n=2.0e+18 cm^-3: mode 580.65 cm^-1, n0/n 1.3022
n=4.0e+18 cm^-3: mode 790.63 cm^-1, n0/n 1.2412
n0/n at 77 K: 1.4000; kT/EF: 0.1219
n0/n at 300 K: 1.7026; kT/EF: 0.4750
band gap input: 1.51 eV; alpha: 0.5765 eV^-1
nonparabolic optical mass ratio to band edge: 1.0609
nonparabolic n0/n at q/50: 0.9427
nonparabolic n0/n at q: 1.2542
nonparabolic dispersion factor: 1.3304
exchange factor G: 0.02450; n0/n: 1.3438
mobility: 2500 cm2/Vs; damping: 55.75 cm^-1
damped loss peak: 433.43 cm^-1; n0/n: 1.3494
absorption half-width of q: 0.00709 nm^-1
n0/n at q minus, plus half-width: 1.3061, 1.4337
Stokes-corrected q: 0.09572 nm^-1
n0/n at Stokes-corrected q: 1.3559
surface barrier: 0.70 V; depletion: 31.6 nm
optical probing depth: 70.6 nm
```
